# Landau coefficients of a ferroelectric from coercive field and remanent polarization: a program that tests the result

```python
"""Landau coefficients of a second-order ferroelectric from its loop.

Energy density: u(P) = alpha P^2 + beta P^4 - E P, alpha < 0 < beta.
Result under test, for remanent polarization Pr and intrinsic coercive
field Ec (the field at which a uniform state loses its stability):
    alpha = -(3 sqrt(3)/4) Ec/Pr,   beta = (3 sqrt(3)/8) Ec/Pr^3.
All internal quantities are in SI units. Loop data are read numerically
from the energy function, without using the formulas above.
"""
import numpy as np
import sympy as sp
from scipy.constants import c, e, epsilon_0, k as k_boltzmann
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

MV_CM = 1e8       # V/m in one MV/cm
UC_CM2 = 1e-2     # C/m^2 in one uC/cm^2
NM = 1e-9
ROOT3 = np.sqrt(3.0)


def coefficients(coercive, remanent):
    """The derived formulas."""
    return (-0.75 * ROOT3 * coercive / remanent,
            0.375 * ROOT3 * coercive / remanent**3)


def slope(energy, P, step):
    return (energy(P + step) - energy(P - step)) / (2 * step)


def read_loop(energy, P_scale):
    """Coercive field, remanence and fold polarization from an energy."""
    def field(P):
        return slope(energy, P, 1e-4 * P_scale)
    fold = P_scale * minimize_scalar(
        lambda x: field(x * P_scale), bounds=(0, 3), method="bounded",
        options={"xatol": 1e-8}).x
    return -field(fold), brentq(field, fold, 5 * P_scale), fold


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


# Round trip for unrelated materials: coefficients -> loop -> coefficients
worst = 0.0
for a, b in [(-3e8, 2e9), (-2e9, 4e10), (-7e7, 5e8)]:
    Ec_read, Pr_read, _ = read_loop(
        lambda P: a * P**2 + b * P**4, np.sqrt(-a / b))
    a_back, b_back = coefficients(Ec_read, Pr_read)
    worst = max(worst, abs(a_back / a - 1), abs(b_back / b - 1))
assert worst < 1e-6

# Symbolic: equilibria merge at Ec, so the cubic has zero discriminant
Es, Ps, x = sp.symbols("Es Ps x", positive=True)
a_sym = -3 * sp.sqrt(3) * Es / (4 * Ps)
b_sym = 3 * sp.sqrt(3) * Es / (8 * Ps**3)
cubic = 4 * b_sym * x**3 + 2 * a_sym * x - Es
assert sp.simplify(sp.discriminant(cubic, x)) == 0

# Worked example
Pr, Ec, t_film = 20 * UC_CM2, 1.0 * MV_CM, 10 * NM
alpha, beta = coefficients(Ec, Pr)


def energy(P):
    return alpha * P**2 + beta * P**4


Ec_back, Pr_back, P_fold = read_loop(energy, Pr)
assert close(Ec_back, Ec, 1e-6) and close(Pr_back, Pr, 1e-6)
assert close(P_fold, Pr / ROOT3, 1e-4)  # flat minimum limits position

print(f"Input remanent polarization: {Pr/UC_CM2:.1f} uC/cm2")
print(f"Input intrinsic coercive field: {Ec/MV_CM:.2f} MV/cm")
print(f"Input film thickness: {t_film/NM:.1f} nm")
print(f"alpha: {alpha:.4e} m/F")
print(f"beta: {beta:.4e} m^5/(F C^2)")

# Gaussian values from data converted first, then put in the formulas
Ec_gauss = Ec / 100 * 1e6 / c         # statV/cm
Pr_gauss = Pr * 1e-4 * 10 * c         # statC/cm^2
alpha_g, beta_g = coefficients(Ec_gauss, Pr_gauss)
assert close(alpha_g, 4 * np.pi * epsilon_0 * alpha, 1e-7)
assert close(beta_g, 0.1 * (4 * np.pi * epsilon_0)**2 * beta, 1e-7)
print(f"alpha, Gaussian: {alpha_g:.5f} (dimensionless)")
print(f"beta, Gaussian: {beta_g:.4e} cm^3/erg")
print(f"Coercive field read back: {Ec_back/MV_CM:.6f} MV/cm")
print(f"Remanence read back: {Pr_back/UC_CM2:.5f} uC/cm2")
print(f"Fold polarization: {P_fold/UC_CM2:.3f} uC/cm2")
print(f"Worst relative round-trip error, 3 other cases: {worst:.1e}")

# S-curve: numerical derivative of energy against the reduced cubic
print("S-curve: P/Pr, P in uC/cm2, E in MV/cm")
for p in [0, 0.25, 0.5, 1 / ROOT3, 0.75, 1, 2 / ROOT3, 1.25]:
    E_num = slope(energy, p * Pr, 1e-4 * Pr)
    assert abs(E_num / Ec - 1.5 * ROOT3 * (p**3 - p)) < 1e-6
    E_show = round(E_num / MV_CM, 4) + 0.0
    print(f"  {p:.4f}  {p*Pr/UC_CM2:7.3f}  {E_show:8.4f}")


def equilibria(E):
    """Real equilibrium values of P/Pr at field E, in rising order."""
    r = np.roots([4 * beta * Pr**3, 0, 2 * alpha * Pr, -E])
    return np.sort(r[np.abs(r.imag) < 1e-9].real)


n_below, n_above = len(equilibria(0.999 * Ec)), len(equilibria(1.001 * Ec))
assert (n_below, n_above) == (3, 1)
print(f"Equilibria at 0.999 Ec and 1.001 Ec: {n_below}, {n_above}")


def relax(E):
    """Overdamped relaxation of P/Pr from +1 at constant field E."""
    def rate(_, p):
        return [(E - slope(energy, p[0] * Pr, 1e-4 * Pr)) / Ec]
    return solve_ivp(rate, (0, 200), [1.0], method="LSODA",
                     rtol=1e-7, atol=1e-9).y[0, -1]


p_stay, p_flip = relax(-0.99 * Ec), relax(-1.01 * Ec)
assert p_stay > 1 / ROOT3
assert abs(p_flip + 2 / ROOT3) < 0.003  # field is 1 percent past the fold
print(f"Relaxed P/Pr at -0.99 Ec and -1.01 Ec: {p_stay:.3f}, {p_flip:.3f}")
p_land = equilibria(Ec)[-1]
assert close(p_land, 2 / ROOT3, 1e-8)
print(f"Landing polarization after jump at +Ec: {p_land*Pr/UC_CM2:.3f} uC/cm2")

# Small-signal response at remanence, from the energy curvature
h = 1e-3 * Pr
curvature = (energy(Pr + h) - 2 * energy(Pr) + energy(Pr - h)) / h**2
assert close(curvature, -4 * alpha, 1e-5)
print(f"Susceptibility at remanence / eps0: {1/(curvature*epsilon_0):.1f}")

# Neglected: intrinsic field larger than the loop value
a2, b2 = coefficients(2 * Ec, Pr)
a2_read = read_loop(lambda P: a2 * P**2 + b2 * P**4, Pr)
assert close(a2_read[0], 2 * Ec, 1e-6) and close(a2_read[1], Pr, 1e-6)
print(f"If intrinsic Ec is doubled: alpha {a2:.3e} m/F, "
      f"beta {b2:.3e} m^5/(F C^2)")
print(f"  susceptibility at remanence / eps0: {-1/(4*a2*epsilon_0):.1f}")

# Neglected: sixth-order term gamma P^6, same Ec and Pr imposed
ratio6 = 0.1                           # gamma Pr^2 / beta
Ec_shape, Pr_shape, _ = read_loop(
    lambda p: -(2 + 3 * ratio6) * p**2 + p**4 + ratio6 * p**6, 1.0)
assert close(Pr_shape, 1.0, 1e-6)
beta6 = Ec / Ec_shape / Pr**3
alpha6 = -(2 + 3 * ratio6) * beta6 * Pr**2
gamma6 = ratio6 * beta6 / Pr**2
check6 = read_loop(
    lambda P: alpha6 * P**2 + beta6 * P**4 + gamma6 * P**6, Pr)
assert close(check6[0], Ec, 1e-6) and close(check6[1], Pr, 1e-6)
print(f"Sixth-order term, gamma Pr^2/beta = {ratio6}: alpha changes "
      f"{100*(alpha6/alpha-1):+.1f} %, beta {100*(beta6/beta-1):+.1f} %")

# Neglected: dead layer in series, fields quoted as voltage / film thickness
t_dead, eps_dead = 0.5 * NM, 30.0
k_dead = t_dead / (t_film * epsilon_0 * eps_dead)
Ec_app, Pr_app, _ = read_loop(lambda P: energy(P) + k_dead * P**2 / 2, Pr)
alpha_app, beta_app = coefficients(Ec_app, Pr_app)
assert close(alpha_app, alpha + k_dead / 2, 1e-6)
assert close(beta_app, beta, 1e-6)
print(f"Dead layer {t_dead/NM:.1f} nm, permittivity {eps_dead:.0f}: apparent "
      f"Ec {Ec_app/MV_CM:.3f} MV/cm, Pr {Pr_app/UC_CM2:.2f} uC/cm2")
print(f"  apparent alpha {alpha_app:.3e} m/F "
      f"({100*(alpha_app/alpha-1):+.1f} %)")

# Neglected: linear background polarization
eps_back = 10.0
Q_back = epsilon_0 * eps_back * Ec
print(f"Background charge at Ec, permittivity {eps_back:.0f}: "
      f"{Q_back/UC_CM2:.2f} uC/cm2 ({100*Q_back/P_fold:.1f} % of fold P)")

# Neglected: temperature of use, alpha proportional to T - T_curie
T_room, T_hot, T_curie = 300.0, 398.15, 700.0
heat = (T_curie - T_hot) / (T_curie - T_room)
Ec_hot, Pr_hot, _ = read_loop(
    lambda P: heat * alpha * P**2 + beta * P**4, Pr)
assert close(Ec_hot / Ec, heat**1.5, 1e-6)
assert close(Pr_hot / Pr, heat**0.5, 1e-6)
print(f"From {T_room:.0f} K to {T_hot:.0f} K, chosen Curie temperature "
      f"{T_curie:.0f} K: alpha factor {heat:.3f}")
print(f"  Ec {Ec_hot/MV_CM:.3f} MV/cm, Pr {Pr_hot/UC_CM2:.2f} uC/cm2")


# Neglected: thermal reversal of a uniform volume, no wall energy
def barrier(fraction):
    """Barrier density for leaving the + state at field -fraction*Ec."""
    E = -fraction * Ec
    _, top, well = equilibria(E) * Pr
    return (energy(top) - E * top) - (energy(well) - E * well)


assert close(barrier(0.0), alpha**2 / (4 * beta), 1e-8)
print(f"Zero-field barrier density: {barrier(0.0)*NM**3/e*1e3:.1f} meV/nm3")
kT = k_boltzmann * T_room
attempt_rate, dwell = 1e12, 1e-3
needed = np.log(attempt_rate * dwell)
print(f"Attempt rate {attempt_rate:.0e} 1/s, dwell {dwell*1e3:.0f} ms: "
      f"barrier crossed {needed:.1f} kT")
reduced = []
for width in (10 * NM, 3 * NM):
    volume = width**2 * t_film
    f = brentq(lambda q: barrier(q) * volume / kT - needed, 0, 0.9999)
    reduced.append(f)
    print(f"  width {width/NM:.0f} nm: zero-field barrier "
          f"{barrier(0.0)*volume/kT:.0f} kT, reversal at {f:.3f} Ec")
assert reduced[1] < reduced[0] < 1

# Neglected: breakdown, and the interlayer of a transistor gate stack
E_bd_film, E_bd_oxide, eps_oxide = 4 * MV_CM, 10 * MV_CM, 3.9
E_oxide = Pr / (epsilon_0 * eps_oxide)
print(f"Ec / rough film breakdown field ({E_bd_film/MV_CM:.0f} MV/cm): "
      f"{Ec/E_bd_film:.2f}")
print(f"Unscreened SiO2 field at Pr: {E_oxide/MV_CM:.1f} MV/cm "
      f"(rough breakdown {E_bd_oxide/MV_CM:.0f} MV/cm)")
t_crit = 2 * abs(alpha) * t_film * epsilon_0 * eps_oxide


def zero_voltage_states(t_oxide):
    """Count zeros of the stack voltage as P runs over a grid."""
    P = np.linspace(-1.5, 1.5, 4000) * Pr
    V = (slope(energy, P, 1e-4 * Pr) * t_film
         + P / (epsilon_0 * eps_oxide) * t_oxide)
    return int(np.sum(V[1:] * V[:-1] < 0))


assert zero_voltage_states(0.98 * t_crit) == 3
assert zero_voltage_states(1.02 * t_crit) == 1
print(f"SiO2 thickness that removes uniform bistability: {t_crit/NM:.3f} nm")

print("checks complete")
```

Output:

```
Input remanent polarization: 20.0 uC/cm2
Input intrinsic coercive field: 1.00 MV/cm
Input film thickness: 10.0 nm
alpha: -6.4952e+08 m/F
beta: 8.1190e+09 m^5/(F C^2)
alpha, Gaussian: -0.07227 (dimensionless)
beta, Gaussian: 1.0051e-11 cm^3/erg
Coercive field read back: 1.000000 MV/cm
Remanence read back: 20.00000 uC/cm2
Fold polarization: 11.547 uC/cm2
Worst relative round-trip error, 3 other cases: 2.0e-08
S-curve: P/Pr, P in uC/cm2, E in MV/cm
  0.0000    0.000    0.0000
  0.2500    5.000   -0.6089
  0.5000   10.000   -0.9743
  0.5774   11.547   -1.0000
  0.7500   15.000   -0.8525
  1.0000   20.000    0.0000
  1.1547   23.094    1.0000
  1.2500   25.000    1.8268
Equilibria at 0.999 Ec and 1.001 Ec: 3, 1
Relaxed P/Pr at -0.99 Ec and -1.01 Ec: 0.624, -1.156
Landing polarization after jump at +Ec: 23.094 uC/cm2
Susceptibility at remanence / eps0: 43.5
If intrinsic Ec is doubled: alpha -1.299e+09 m/F, beta 1.624e+10 m^5/(F C^2)
  susceptibility at remanence / eps0: 21.7
Sixth-order term, gamma Pr^2/beta = 0.1: alpha changes -4.3 %, beta -16.8 %
Dead layer 0.5 nm, permittivity 30: apparent Ec 0.791 MV/cm, Pr 18.49 uC/cm2
  apparent alpha -5.554e+08 m/F (-14.5 %)
Background charge at Ec, permittivity 10: 0.89 uC/cm2 (7.7 % of fold P)
From 300 K to 398 K, chosen Curie temperature 700 K: alpha factor 0.755
  Ec 0.656 MV/cm, Pr 17.37 uC/cm2
Zero-field barrier density: 81.1 meV/nm3
Attempt rate 1e+12 1/s, dwell 1 ms: barrier crossed 20.7 kT
  width 10 nm: zero-field barrier 3136 kT, reversal at 0.964 Ec
  width 3 nm: zero-field barrier 282 kT, reversal at 0.821 Ec
Ec / rough film breakdown field (4 MV/cm): 0.25
Unscreened SiO2 field at Pr: 57.9 MV/cm (rough breakdown 10 MV/cm)
SiO2 thickness that removes uniform bistability: 0.449 nm
checks complete
```
